# Graded boundary panels for vapour diffusion to absorbing mask windows: a program that tests the result

```python
"""Boundary elements for vapour diffusion to periodic absorbing windows.

Result under test: a gas layer of height H over windows of width 2a, period P,
takes up the mean flux D*c0/(H + ell), ell = (P/pi)*ln(1/sin(pi*a/P)), when the
windows absorb perfectly and H is well above P/(4*pi). Galerkin panels of
constant flux overestimate ell. With n panels per half window and edge distances
a*(j/n)**beta the error falls as n**-beta (beta<3), n**-3*ln(n) (beta=3), or
n**-3 (beta>3). These orders need perfect absorption; slip > 0 limits them to 2.
Lengths are in micrometres unless a name says otherwise.
f = local flux / mean flux over a period; slip = D/k for surface rate k.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

period = 300.0
half_window = 30.0
layer = 1000.0
sin_edge = np.sin(np.pi * half_window / period)
ell_exact = period / np.pi * np.log(1 / sin_edge)
gauss_x, gauss_w = np.polynomial.legendre.leggauss(8)


def make_nodes(n, beta):
    left = half_window * (np.arange(n + 1) / n) ** beta - half_window
    return np.concatenate([left, -left[-2::-1]])


def panel_matrix(nodes):
    """Double panel integrals of -(1/pi)*ln|2 sin(pi*(x-x')/P)|."""
    lo, hi = nodes[:-1], nodes[1:]
    width = hi - lo
    count = len(width)
    pts = (0.5 * (lo + hi)[:, None] + 0.5 * width[:, None] * gauss_x).ravel()
    wts = (0.5 * width[:, None] * gauss_w).ravel()
    u = pts[:, None] - pts[None, :]
    ww = wts[:, None] * wts[None, :]
    shape = (count, 8, count, 8)
    smooth = np.log(2 * np.pi / period * np.sinc(u / period))
    smooth = (ww * smooth).reshape(shape).sum(axis=(1, 3))
    safe = np.where(u == 0, 1.0, np.abs(u))
    log_part = (ww * np.log(safe)).reshape(shape).sum(axis=(1, 3))

    def second_primitive(v):
        mag = np.where(v == 0, 1.0, np.abs(v))
        return 0.5 * v**2 * np.log(mag) - 0.75 * v**2

    closed = (second_primitive(hi[:, None] - lo[None, :])
              - second_primitive(lo[:, None] - lo[None, :])
              - second_primitive(hi[:, None] - hi[None, :])
              + second_primitive(lo[:, None] - hi[None, :]))
    index = np.arange(count)
    near = np.abs(index[:, None] - index[None, :]) <= 5
    return -(np.where(near, closed, log_part) + smooth) / np.pi


def solve_panels(nodes, slip=0.0, matrix=None):
    """Return added length and panel values of f."""
    width = np.diff(nodes)
    if matrix is None:
        matrix = panel_matrix(nodes)
    full = matrix + np.diag(slip * width)
    scale = np.sqrt(np.diag(full))
    z = np.linalg.solve(full / np.outer(scale, scale), width / scale) / scale
    ell = period / (width @ z)
    return ell, ell * z


def exact_flux(x):
    t = np.sin(np.pi * x / period)
    return np.cos(np.pi * x / period) / np.sqrt(sin_edge**2 - t**2)


def exact_averages(nodes):
    t = np.sin(np.pi * nodes / period)
    cumulative = period / np.pi * np.arcsin(np.clip(t / t[-1], -1, 1))
    return np.diff(cumulative) / np.diff(nodes)


# The exact flux must give the same potential everywhere in the window.
for x in (0.0, 12.0, 27.0):
    phi0 = np.arcsin(np.sin(np.pi * x / period) / sin_edge)

    def integrand(phi):
        angle = np.pi * x / period - np.arcsin(sin_edge * np.sin(phi))
        return -np.log(abs(2 * np.sin(angle)))

    value = sum(quad(integrand, p, q, limit=200)[0]
                for p, q in ((-np.pi / 2, phi0), (phi0, np.pi / 2)))
    assert abs(value * period / np.pi**2 / ell_exact - 1) < 1e-6


def gas_cell_length(n, slip):
    """Added length from a finite-volume solution of the gas, height P."""
    h = period / 2 / n
    ny = 2 * n

    def neumann(m):
        main = 2 * np.ones(m)
        main[0] = main[-1] = 1
        return diags([-np.ones(m - 1), main, -np.ones(m - 1)], [-1, 0, 1])

    top = np.zeros(ny)
    top[-1] = 2
    bottom = np.zeros((n, ny))
    open_cell = (np.arange(n) + 0.5) * h < half_window
    bottom[open_cell, 0] = h / (h / 2 + slip)
    a = (kron(neumann(n), identity(ny))
         + kron(identity(n), neumann(ny) + diags(top))
         + diags(bottom.ravel()))
    c = spsolve(a.tocsc(), np.tile(top, n))
    mean_flux = (bottom.ravel() @ c) / (period / 2)
    return 1 / mean_flux - period


# The leading grid error is linear in cell size for perfect absorption.
ell_gas = 2 * gas_cell_length(160, 0.0) - gas_cell_length(80, 0.0)
assert abs(ell_gas / ell_exact - 1) < 5e-3

# Convergence of Galerkin solutions and of panel averages of the exact flux.
counts = (8, 16, 32, 64)
betas = (1, 2, 3, 4)
error, average_error, edge_value, saved = {}, {}, {}, {}
for beta in betas:
    for n in counts:
        nodes = make_nodes(n, beta)
        matrix = panel_matrix(nodes)
        ell, flux = solve_panels(nodes, matrix=matrix)
        mean = exact_averages(nodes)
        charge_energy = mean @ matrix @ mean
        error[beta, n] = ell - ell_exact
        average_error[beta, n] = charge_energy / period - ell_exact
        edge_value[beta, n] = flux[0]
        saved[beta, n] = (nodes, flux, matrix)
        assert error[beta, n] > 0
        assert average_error[beta, n] > error[beta, n]
    values = [error[beta, n] for n in counts]
    assert all(p > q for p, q in zip(values, values[1:]))

windows = {1: (0.9, 1.1), 2: (1.85, 2.15), 3: (2.5, 3.05), 4: (2.85, 3.15)}
order, average_order = {}, {}
for beta in betas:
    order[beta] = np.log2(error[beta, 32] / error[beta, 64])
    average_order[beta] = np.log2(average_error[beta, 32]
                                  / average_error[beta, 64])
    low, high = windows[beta]
    assert low < order[beta] < high, (beta, order[beta])
    assert low < average_order[beta] < high, (beta, average_order[beta])
growth_uniform = edge_value[1, 64] / edge_value[1, 32]
growth_graded = edge_value[4, 64] / edge_value[4, 32]
assert abs(growth_uniform / np.sqrt(2) - 1) < 0.03
assert abs(growth_graded / 4 - 1) < 0.03

# Energy of the flux error from explicit Fourier sums.
terms = 200000
legendre = np.empty(terms + 1)
cos_double = np.cos(2 * np.pi * half_window / period)
legendre[0], legendre[1] = 1.0, cos_double
for m in range(1, terms):
    legendre[m + 1] = ((2 * m + 1) * cos_double * legendre[m]
                       - m * legendre[m - 1]) / (m + 1)
exact_coef = 0.5 * (legendre[1:] + legendre[:-1])
angles = np.arcsin(sin_edge * np.cos((np.arange(400) + 0.5) * np.pi / 400))
for m in (1, 5, 40):
    assert abs(np.mean(np.cos(2 * m * angles)) - exact_coef[m - 1]) < 1e-10
mode = np.arange(1, terms + 1)
wave = 2 * np.pi * mode / period
identity_values = {}
for beta in (1, 4):
    nodes = make_nodes(4, beta)
    ell, flux = solve_panels(nodes)
    sines = np.sin(wave[:, None] * nodes[None, :])
    coef = (np.diff(sines, axis=1) @ flux) / wave / period
    energy = period / np.pi * np.sum((coef - exact_coef) ** 2 / mode)
    identity_values[beta] = (ell - ell_exact, energy)
    assert abs(energy / (ell - ell_exact) - 1) < 3e-3

# Uptake in the outer strips, one micrometre wide at each edge.
strip = 1.0
inner = np.sin(np.pi * (half_window - strip) / period) / sin_edge
strip_exact = 1 - 2 / np.pi * np.arcsin(inner)
strip_bem = {}
for beta in (1, 4):
    nodes, flux, _ = saved[beta, 16]
    total = np.concatenate([[0], np.cumsum(flux * np.diff(nodes))])
    strip_bem[beta] = 2 * np.interp(strip - half_window, nodes, total) / period
assert abs(strip_bem[4] / strip_exact - 1) < 0.03
assert abs(strip_bem[1] - strip_exact) > 4 * abs(strip_bem[4] - strip_exact)

# Rough operating data for InP growth near atmospheric pressure.
temperature = 900.0          # K
diffusivity = 2.0e-4         # m2/s
precursor_torr = 5.0e-3      # Torr at the top of the layer
molar_mass = 130.0           # g/mol, methylindium fragment
lattice_nm = 0.59            # nm, four In atoms per cubic cell
flow_speed = 0.2             # m/s at the top of the layer, linear profile
temperature_drop = 200.0     # K across the layer
soret_factor = 1.0           # dimensionless, order of magnitude
diffusion_power = 1.75       # D proportional to T**power

pressure = precursor_torr * const.atm / 760
density = pressure / (const.k * temperature)
atom_volume = (lattice_nm * 1e-9) ** 3 / 4
planar_rate = (diffusivity * density / (layer * 1e-6)
               * atom_volume * 1e6 * 3600)
mean_rate = planar_rate * layer / (layer + ell_exact)
mass = molar_mass * 1e-3 / const.N_A
speed = np.sqrt(8 * const.k * temperature / (np.pi * mass))
relaxation = 3 * diffusivity / speed * 1e6

capture = {}
for sticking in (1.0, 0.1):
    rate = sticking / (1 - sticking / 2) * speed / 4
    slip = diffusivity / rate * 1e6
    fine, coarse = saved[4, 64], saved[4, 32]
    ell_slip, flux = solve_panels(fine[0], slip, fine[2])
    _, flux_coarse = solve_panels(coarse[0], slip, coarse[2])
    assert abs(flux_coarse[0] / flux[0] - 1) < 0.01
    edge_rate = flux[0] * planar_rate * layer / (layer + ell_slip)
    centre_rate = flux[64] * planar_rate * layer / (layer + ell_slip)
    loss = 1 - (layer + ell_exact) / (layer + ell_slip)
    capture[sticking] = (slip, ell_slip, edge_rate, centre_rate, loss)
ell_gas_slip = gas_cell_length(160, capture[0.1][0])
assert abs(ell_gas_slip / capture[0.1][1] - 1) < 0.01

peclet = flow_speed / (layer * 1e-6) * (period * 1e-6) ** 2 / diffusivity
soret = soret_factor * temperature_drop / temperature
d_change = diffusion_power * temperature_drop / temperature
d_change_near = d_change * period / (2 * np.pi) / layer
height_effect = 2 * np.exp(-4 * np.pi * layer / period)
match_count = 64 * error[1, 64] / error[4, 16]

print(f"window {2*half_window:.0f} um, period {period:.0f} um, "
      f"layer {layer:.0f} um")
print(f"T {temperature:.0f} K, D {diffusivity*1e4:.1f} cm2/s, "
      f"precursor {precursor_torr:.3f} Torr")
print(f"molar mass {molar_mass:.0f} g/mol, lattice {lattice_nm:.2f} nm")
print(f"added length, formula: {ell_exact:.4f} um")
print(f"added length, gas grid extrapolated: {ell_gas:.4f} um")
print("errors of added length in um; n = panels per half window")
for beta in betas:
    row = "  ".join(f"n={n}: {error[beta, n]:.3e}" for n in counts)
    print(f"beta={beta}  {row}")
for beta in betas:
    print(f"beta={beta} order n=32 to 64: Galerkin {order[beta]:.3f}, "
          f"panel averages {average_order[beta]:.3f}")
for beta in (1, 4):
    print(f"n=4 beta={beta}: length error {identity_values[beta][0]:.5f} um, "
          f"Fourier energy {identity_values[beta][1]:.5f} um")
for beta in (1, 4):
    w = np.diff(saved[beta, 16][0])
    print(f"n=16 beta={beta}: edge panel {w[0]:.3e} um, "
          f"widest {w.max():.3f} um")
    print(f"n=16 beta={beta}: relative uptake error "
          f"{error[beta,16]/(layer+ell_exact+error[beta,16]):.2e}")
print(f"uniform n to match beta=4, n=16 (extrapolated): {match_count:.0f}")
print(f"edge f, uniform: n=32 {edge_value[1,32]:.2f}, "
      f"n=64 {edge_value[1,64]:.2f}, ratio {growth_uniform:.4f}")
print(f"edge f, beta=4: n=32 {edge_value[4,32]:.1f}, "
      f"n=64 {edge_value[4,64]:.1f}, ratio {growth_graded:.4f}")
print(f"perfect-absorber share in outer 1 um strips: exact {strip_exact:.4f}, "
      f"uniform {strip_bem[1]:.4f}, beta=4 {strip_bem[4]:.4f} (n=16)")
print(f"growth rate without mask: {planar_rate:.3f} um/h")
print(f"mean over period {mean_rate:.3f} um/h, mean in window "
      f"{mean_rate*period/(2*half_window):.3f} um/h")
print(f"perfect absorber: centre {mean_rate*exact_flux(0.0):.3f} um/h, "
      f"1 um from edge {mean_rate*exact_flux(half_window-1):.3f} um/h")
print(f"mean thermal speed {speed:.1f} m/s, "
      f"gas relaxation length {relaxation:.2f} um")
for sticking, data in capture.items():
    print(f"sticking {sticking:.1f}: D/k {data[0]:.2f} um, "
          f"added length {data[1]:.2f} um, uptake loss {100*data[4]:.2f} %")
    print(f"sticking {sticking:.1f}: edge {data[2]:.2f} um/h, "
          f"centre {data[3]:.2f} um/h")
print(f"gas grid added length, sticking 0.1: {ell_gas_slip:.2f} um")
print(f"flow {flow_speed:.1f} m/s at layer top: shear Peclet number {peclet:.3f}")
print(f"temperature drop {temperature_drop:.0f} K, Soret factor "
      f"{soret_factor:.1f}: Soret exponent {soret:.3f}")
print(f"first-order relative change of D (power {diffusion_power:.2f}): layer "
      f"{d_change:.3f}, within P/(2 pi) {d_change_near:.4f}")
print(f"finite-height change of first kernel term: {height_effect:.1e}")
print("every check passed")
```

Printed output:

```
window 60 um, period 300 um, layer 1000 um
T 900 K, D 2.0 cm2/s, precursor 0.005 Torr
molar mass 130 g/mol, lattice 0.59 nm
added length, formula: 112.1430 um
added length, gas grid extrapolated: 112.1326 um
errors of added length in um; n = panels per half window
beta=1  n=8: 1.318e+00  n=16: 6.616e-01  n=32: 3.314e-01  n=64: 1.658e-01
beta=2  n=8: 1.742e-01  n=16: 4.402e-02  n=32: 1.106e-02  n=64: 2.774e-03
beta=3  n=8: 3.913e-02  n=16: 5.855e-03  n=32: 8.535e-04  n=64: 1.219e-04
beta=4  n=8: 2.674e-02  n=16: 3.480e-03  n=32: 4.454e-04  n=64: 5.637e-05
beta=1 order n=32 to 64: Galerkin 0.999, panel averages 0.998
beta=2 order n=32 to 64: Galerkin 1.996, panel averages 1.996
beta=3 order n=32 to 64: Galerkin 2.807, panel averages 2.823
beta=4 order n=32 to 64: Galerkin 2.982, panel averages 3.043
n=4 beta=1: length error 2.61459 um, Fourier energy 2.61436 um
n=4 beta=4: length error 0.20245 um, Fourier energy 0.20223 um
n=16 beta=1: edge panel 1.875e+00 um, widest 1.875 um
n=16 beta=1: relative uptake error 5.95e-04
n=16 beta=4: edge panel 4.578e-04 um, widest 6.826 um
n=16 beta=4: relative uptake error 3.13e-06
uniform n to match beta=4, n=16 (extrapolated): 3050
edge f, uniform: n=32 25.70, n=64 36.27, ratio 1.4111
edge f, beta=4: n=32 5571.2, n=64 22284.9, ratio 4.0000
perfect-absorber share in outer 1 um strips: exact 0.1622, uniform 0.1217, beta=4 0.1623 (n=16)
growth rate without mask: 1.983 um/h
mean over period 1.783 um/h, mean in window 8.916 um/h
perfect absorber: centre 5.771 um/h, 1 um from edge 21.848 um/h
mean thermal speed 382.9 m/s, gas relaxation length 1.57 um
sticking 1.0: D/k 1.04 um, added length 119.68 um, uptake loss 0.67 %
sticking 1.0: edge 38.60 um/h, centre 6.05 um/h
sticking 0.1: D/k 19.85 um, added length 219.51 um, uptake loss 8.80 %
sticking 0.1: edge 11.37 um/h, centre 7.15 um/h
gas grid added length, sticking 0.1: 219.61 um
flow 0.2 m/s at layer top: shear Peclet number 0.090
temperature drop 200 K, Soret factor 1.0: Soret exponent 0.222
first-order relative change of D (power 1.75): layer 0.389, within P/(2 pi) 0.0186
finite-height change of first kernel term: 1.3e-18
every check passed
```
